**Penrose's edge-colouring count: planar graphs, Möbius ladders and the Petersen graph**

For a cubic graph drawn in the plane, `K` is the contraction of iε over all vertices, with indices taken anticlockwise, and `N` is the number of proper three-edge-colourings. The program asserts that each colouring contributes the sign (−1)^X, where X counts the crossings between edges of different colours; this is done for the listed drawings and for random straight-line drawings of three graphs. It also asserts that `K` agrees with the sum of these signs and with an expansion in closed loops that uses no colourings. The output shows `K = N` for the crossing-free drawings of K4, the triangular prism, the cube and the dodecahedron. The count fails for K33 (`N = 12`, `K = 0`) and for the five-rung Möbius ladder (`N = 36`, `K = 24`), but holds for the nonplanar four-rung ladder. The Petersen graph has `N = K = 0`, so it has no colouring but does not violate the equality. Closed formulas for Möbius ladders and prisms are asserted for three to seven rungs. The last part asserts the link to the spin-1 3j, 6j and 9j symbols, with the 6j symbol equal to 1/6 and the 9j symbol equal to 0.

## Program and output

```python
"""Penrose's count of three-edge-colourings of a cubic graph.

Result under test: put i*epsilon_abc at every vertex of a cubic graph drawn in
the plane (indices anticlockwise) and contract along the edges.  The value K is
the sum over proper three-edge-colourings of a sign
    s = (-1)**(number of crossings between edges of different colours),
so K equals the number N of colourings when the drawing has no crossings.
Nonplanar graphs can have K != N; the Petersen graph has K = N = 0.

Symbols: edges = list of vertex pairs, xy = vertex positions (straight edges),
rotation[v] = edge numbers around vertex v in anticlockwise order.
All printed quantities are pure numbers.
"""
from itertools import combinations, permutations, product
from math import atan2, cos, pi, sin, sqrt
import numpy as np
from sympy.physics.wigner import wigner_3j, wigner_6j, wigner_9j

EPS = np.zeros((3, 3, 3))
for perm in permutations(range(3)):
    EPS[perm] = round(np.linalg.det(np.eye(3)[list(perm)]))


def ring(n, radius, offset=0.0):
    return [np.array([radius * cos(2 * pi * k / n + offset),
                      radius * sin(2 * pi * k / n + offset)]) for k in range(n)]


def ladder(n, twisted):
    """Prism (twisted=False) or Moebius ladder (True) with n rungs."""
    edges = [(k, k + 1) for k in range(n - 1)]
    edges += [(n + k, n + k + 1) for k in range(n - 1)]
    edges += [(k, n + k) for k in range(n)]
    if twisted:
        edges += [(n - 1, n), (2 * n - 1, 0)]
    else:
        edges += [(n - 1, 0), (2 * n - 1, n)]
    return edges, ring(n, 2.0) + ring(n, 1.0)


def petersen():
    edges = [(k, (k + 1) % 5) for k in range(5)]
    edges += [(k, k + 5) for k in range(5)]
    edges += [(k + 5, (k + 2) % 5 + 5) for k in range(5)]
    return edges, ring(5, 2.0) + ring(5, 1.0)


def dodecahedron():
    r5 = range(5)
    edges = [(k, (k + 1) % 5) for k in r5] + [(k, 5 + k) for k in r5]
    edges += [(5 + k, 10 + k) for k in r5]
    edges += [(10 + k, 5 + (k + 1) % 5) for k in r5]
    edges += [(10 + k, 15 + k) for k in r5]
    edges += [(15 + k, 15 + (k + 1) % 5) for k in r5]
    xy = ring(5, 4.0) + ring(5, 3.0) + ring(5, 2.2, pi / 5) + ring(5, 1.0, pi / 5)
    return edges, xy


def rotation_of(edges, xy):
    rotation = []
    for v, p in enumerate(xy):
        incident = []
        for k, (a, b) in enumerate(edges):
            if v in (a, b):
                d = xy[b if a == v else a] - p
                incident.append((atan2(d[1], d[0]), k))
        assert len(incident) == 3
        rotation.append([k for _, k in sorted(incident)])
    return rotation


def side(p, q, r):
    return (q[0] - p[0]) * (r[1] - p[1]) - (q[1] - p[1]) * (r[0] - p[0])


def crossings_of(edges, xy):
    found = []
    for j, k in combinations(range(len(edges)), 2):
        if set(edges[j]) & set(edges[k]):
            continue
        p, q = (xy[v] for v in edges[j])
        r, s = (xy[v] for v in edges[k])
        # the small threshold rejects rounding noise of collinear segments
        if (side(p, q, r) * side(p, q, s) < -1e-12
                and side(r, s, p) * side(r, s, q) < -1e-12):
            found.append((j, k))
    return found


def contract(rotation):
    """Tensor contraction from the definition, one vertex after another."""
    tensor, labels = 1j * EPS, list(rotation[0])
    for around in rotation[1:]:
        shared = [e for e in around if e in labels]
        axes = ([labels.index(e) for e in shared], [around.index(e) for e in shared])
        tensor = np.tensordot(tensor, 1j * EPS, axes=axes)
        labels = ([e for e in labels if e not in shared]
                  + [e for e in around if e not in shared])
    value = complex(tensor.item())
    assert abs(value - round(value.real)) < 1e-8
    return round(value.real)


def colourings_of(edges):
    partial = [()]
    for k, edge in enumerate(edges):
        earlier = [j for j in range(k) if set(edges[j]) & set(edge)]
        partial = [c + (x,) for c in partial for x in range(3)
                   if all(c[j] != x for j in earlier)]
    return partial


def vertex_sign(colouring, rotation):
    value = 1 + 0j
    for a, b, c in rotation:
        value *= 1j * EPS[colouring[a], colouring[b], colouring[c]]
    assert abs(value.imag) < 1e-12 and abs(abs(value.real) - 1) < 1e-12
    return round(value.real)


def crossing_sign(colouring, crossings):
    return (-1) ** sum(colouring[j] != colouring[k] for j, k in crossings)


def perfect_matching(edges, free):
    if not free:
        return []
    v = min(free)
    for k, edge in enumerate(edges):
        if v in edge and set(edge) <= free:
            rest = perfect_matching(edges, free - set(edge))
            if rest is not None:
                return [k] + rest
    return None


def loop_expansion(edges, rotation):
    """Signed number of states for each loop number, without any colouring."""
    matching = perfect_matching(edges, frozenset(range(len(rotation))))
    ends = []
    for e in matching:
        u, v = edges[e]
        i, j = rotation[u].index(e), rotation[v].index(e)
        a, b = rotation[u][(i + 1) % 3], rotation[u][(i + 2) % 3]
        c, d = rotation[v][(j + 1) % 3], rotation[v][(j + 2) % 3]
        ends.append((a, b, c, d))
    coefficients = {}
    for state in product((0, 1), repeat=len(matching)):
        parent = {k: k for k in range(len(edges)) if k not in matching}

        def root(k):
            while parent[k] != k:
                k = parent[k]
            return k

        for crossed, (a, b, c, d) in zip(state, ends):
            for x, y in (((a, c), (b, d)) if crossed else ((a, d), (b, c))):
                parent[root(x)] = root(y)
        loops = sum(parent[k] == k for k in parent)
        coefficients[loops] = coefficients.get(loops, 0) + (-1) ** sum(state)
    return dict(sorted(coefficients.items()))


def analyse(edges, xy):
    rotation, crossings = rotation_of(edges, xy), crossings_of(edges, xy)
    colourings = colourings_of(edges)
    signs = [vertex_sign(c, rotation) for c in colourings]
    predicted = [crossing_sign(c, crossings) for c in colourings]
    assert signs == predicted
    K = contract(rotation)
    assert K == sum(signs)
    loops = loop_expansion(edges, rotation)
    assert K == sum(n * 3 ** power for power, n in loops.items())
    corrected = sum(s * t for s, t in zip(signs, predicted))
    return dict(V=len(xy), E=len(edges), X=len(crossings), N=len(colourings), K=K,
                plus=signs.count(1), minus=signs.count(-1), loops=loops,
                corrected=corrected, rotation=rotation)


# Smallest case: two vertices joined by three edges, drawn without crossings
theta = contract([[0, 1, 2], [0, 2, 1]])
assert theta == len(list(permutations(range(3))))
print("Theta graph: contraction K =", theta)

k4 = (list(combinations(range(4), 2)), ring(3, 1.0) + [np.zeros(2)])
graphs = {"K4": k4, "triangular prism": ladder(3, False), "cube": ladder(4, False),
          "dodecahedron": dodecahedron(), "K33 (Moebius n=3)": ladder(3, True),
          "Moebius n=4": ladder(4, True), "Moebius n=5": ladder(5, True),
          "Petersen": petersen()}
results = {name: analyse(*graph) for name, graph in graphs.items()}
print("V vertices, E edges, X crossings, N colourings, K contraction,")
print("plus/minus = colourings with sign +1/-1 (all pure numbers)")
for name, r in results.items():
    print(f"{name:18s} V={r['V']} E={r['E']} X={r['X']} N={r['N']} K={r['K']} "
          f"plus={r['plus']} minus={r['minus']}")

for name in ("K4", "triangular prism", "cube", "dodecahedron"):
    assert results[name]["X"] == 0 and results[name]["K"] == results[name]["N"] > 0
k33, m5, pet = (results[s] for s in ("K33 (Moebius n=3)", "Moebius n=5", "Petersen"))
k33_edges = graphs["K33 (Moebius n=3)"][0]
neighbours = [frozenset(sum(e) - v for e in k33_edges if v in e) for v in range(6)]
assert len(set(neighbours)) == 2 and not neighbours[0] & neighbours[1]
assert k33["K"] != k33["N"] and m5["K"] != m5["N"]
assert pet["N"] == 0 and pet["K"] == 0

# Shortest cycle of the Petersen graph, for the Euler-formula argument
adjacency = np.zeros((10, 10), dtype=int)
for a, b in graphs["Petersen"][0]:
    adjacency[a, b] = adjacency[b, a] = 1
girth = 99
for a, b in graphs["Petersen"][0]:
    cut = adjacency.copy()
    cut[a, b] = cut[b, a] = 0
    length, reach = 1, cut.copy()
    while reach[a, b] == 0:
        reach, length = reach @ cut, length + 1
    girth = min(girth, length + 1)
faces_needed = 2 - pet["V"] + pet["E"]
faces_allowed = 2 * pet["E"] // girth
assert faces_needed > faces_allowed
print("Petersen: shortest cycle", girth, "; faces needed if planar", faces_needed,
      "; faces allowed", faces_allowed)

# Reversing vertex orders: one reversal in K4, all 64 choices in K33
flipped = [list(r) for r in results["K4"]["rotation"]]
flipped[0].reverse()
k4_flipped = contract(flipped)
assert k4_flipped == -results["K4"]["N"]
print("K4 with one vertex order reversed: K =", k4_flipped)
k33_values = {contract([r[::-1] if f else r for f, r in zip(flips, k33["rotation"])])
              for flips in product((0, 1), repeat=6)}
assert k33_values == {0}
print("K33, all vertex orders: set of K values =", sorted(k33_values))

print("Loop expansion {loops: signed number of states}, K = sum c*3^loops:")
for name, r in (("K33", k33), ("Moebius n=5", m5), ("Petersen", pet)):
    print(f"  {name}: {r['loops']} gives K =",
          sum(c * 3 ** power for power, c in r["loops"].items()))

# Closed forms for prisms and Moebius ladders against enumeration and contraction
print("Moebius ladder with n rungs: enumerated N, contracted K")
for n in range(3, 8):
    edges, xy = ladder(n, True)
    crossed = crossings_of(edges, xy)
    assert len(crossed) == 1
    cols, K = colourings_of(edges), contract(rotation_of(edges, xy))
    base, odd = 2 ** n + 2 * (-1) ** n, 3 * (1 - (-1) ** n)
    assert len(cols) == base + odd and K == base - odd
    j, k = crossed[0]
    equal = sum(c[j] == c[k] for c in cols)
    assert equal == base
    print(f"  n={n}: N={len(cols)} K={K} equal-colour crossings={equal} "
          f"different={len(cols) - equal}")
    edges, xy = ladder(n, False)
    N_prism = base + 3 * (1 + (-1) ** n)
    assert len(colourings_of(edges)) == N_prism == contract(rotation_of(edges, xy))

# Crossing rule, colouring by colouring, in random straight-line drawings
rng = np.random.default_rng(7)
tested = negative = most_crossings = 0
for name in ("cube", "K33 (Moebius n=3)", "Moebius n=5"):
    edges = graphs[name][0]
    cols = colourings_of(edges)
    for _ in range(20):
        xy = list(rng.random((results[name]["V"], 2)) * 10)
        rotation, crossed = rotation_of(edges, xy), crossings_of(edges, xy)
        signs = [vertex_sign(c, rotation) for c in cols]
        assert signs == [crossing_sign(c, crossed) for c in cols]
        assert abs(sum(signs)) == abs(results[name]["K"])
        tested += len(cols)
        negative += signs.count(-1)
        most_crossings = max(most_crossings, len(crossed))
assert 0 < negative < tested
print("Random drawings: signs tested", tested, "; negative", negative,
      "; most crossings in one drawing", most_crossings)
print("Crossing-corrected sums: K33", k33["corrected"], "; Moebius n=5",
      m5["corrected"], "; Petersen", pet["corrected"])

# Spin-1 link: the 3j symbol in Cartesian components, then the 6j and 9j symbols
basis = {1: np.array([-1, -1j, 0]) / sqrt(2), 0: np.array([0, 0, 1 + 0j]),
         -1: np.array([1, -1j, 0]) / sqrt(2)}
cartesian = np.zeros((3, 3, 3), dtype=complex)
for m1, m2, m3 in product((1, 0, -1), repeat=3):
    if m1 + m2 + m3 == 0:
        cartesian += float(wigner_3j(1, 1, 1, m1, m2, m3)) * np.einsum(
            "a,b,c->abc", basis[m1], basis[m2], basis[m3])
factor = cartesian[0, 1, 2] * sqrt(6) / 1j
assert abs(factor.imag) < 1e-12 and abs(abs(factor.real) - 1) < 1e-12
assert np.allclose(cartesian, factor * 1j * EPS / sqrt(6), atol=1e-12)
metric = sum((-1) ** (1 - m) * np.outer(basis[m].conj(), basis[-m].conj())
             for m in (1, 0, -1))
assert np.allclose(metric, -np.eye(3), atol=1e-12)
six_j = wigner_6j(1, 1, 1, 1, 1, 1)
nine_j = wigner_9j(1, 1, 1, 1, 1, 1, 1, 1, 1)
assert abs(results["K4"]["K"]) == 36 * abs(six_j)
assert abs(k33["K"]) == 216 * abs(nine_j)
print(f"Cartesian 3j(1,1,1) divided by i*epsilon/sqrt(6): {factor.real:.6f}")
print("6j symbol, all spins 1:", six_j, "; 36*|6j| =", 36 * abs(six_j))
print("9j symbol, all spins 1:", nine_j, "; 216*|9j| =", 216 * abs(nine_j))
print("PASS")
```

Output:

```
Theta graph: contraction K = 6
V vertices, E edges, X crossings, N colourings, K contraction,
plus/minus = colourings with sign +1/-1 (all pure numbers)
K4                 V=4 E=6 X=0 N=6 K=6 plus=6 minus=0
triangular prism   V=6 E=9 X=0 N=6 K=6 plus=6 minus=0
cube               V=8 E=12 X=0 N=24 K=24 plus=24 minus=0
dodecahedron       V=20 E=30 X=0 N=60 K=60 plus=60 minus=0
K33 (Moebius n=3)  V=6 E=9 X=1 N=12 K=0 plus=6 minus=6
Moebius n=4        V=8 E=12 X=1 N=18 K=18 plus=18 minus=0
Moebius n=5        V=10 E=15 X=1 N=36 K=24 plus=30 minus=6
Petersen           V=10 E=15 X=5 N=0 K=0 plus=0 minus=0
Petersen: shortest cycle 5 ; faces needed if planar 7 ; faces allowed 6
K4 with one vertex order reversed: K = -6
K33, all vertex orders: set of K values = [0]
Loop expansion {loops: signed number of states}, K = sum c*3^loops:
  K33: {1: -3, 2: 4, 3: -1} gives K = 0
  Moebius n=5: {1: 8, 2: -15, 3: 8, 4: -1} gives K = 24
  Petersen: {1: 0, 2: 0} gives K = 0
Moebius ladder with n rungs: enumerated N, contracted K
  n=3: N=12 K=0 equal-colour crossings=6 different=6
  n=4: N=18 K=18 equal-colour crossings=18 different=0
  n=5: N=36 K=24 equal-colour crossings=30 different=6
  n=6: N=66 K=66 equal-colour crossings=66 different=0
  n=7: N=132 K=120 equal-colour crossings=126 different=6
Random drawings: signs tested 1440 ; negative 744 ; most crossings in one drawing 30
Crossing-corrected sums: K33 12 ; Moebius n=5 36 ; Petersen 0
Cartesian 3j(1,1,1) divided by i*epsilon/sqrt(6): 1.000000
6j symbol, all spins 1: 1/6 ; 36*|6j| = 6
9j symbol, all spins 1: 0 ; 216*|9j| = 0
PASS
```
